# Film thickness and critical angle from Kiessig fringes: two derivations: a program that tests the result

```python
"""Kiessig fringes of a thin film in grazing X-ray reflectivity.
Result under test: theta_p^2 = theta_c^2 + p^2 (lambda/(2 d))^2
  theta_p : grazing angle of the fringe of order p (rad)
  theta_c : critical angle of the film, theta_c^2 = 2 delta_film
  d       : film thickness (nm); lambda : wavelength (nm)
Film denser than substrate: minima have integer p, maxima half-integer p.
Refractive index n = 1 - delta + i beta. With sharp faces and
well above theta_c, extrema of the raw reflectivity R are displaced in p^2 by
a nearly constant amount, because R falls as theta^-4.
A layer is (delta, beta, thickness in nm, roughness of its top face in nm).
"""
import numpy as np
from scipy.integrate import solve_ivp

wavelength = 0.154
thickness = 10.0
delta_film, beta_film = 2.5e-5, 2.0e-6
delta_sub, beta_sub = 7.5e-6, 2.0e-7
k = 2 * np.pi / wavelength
unit_sq = (wavelength / (2 * thickness)) ** 2
theta_c = np.sqrt(2 * delta_film)
grid = np.linspace(7.1e-3, 61e-3, 40001)


def susceptibility(delta, beta):
    n = complex(1 - delta, beta)
    return n * n - 1


def reflectivity(theta, layers):
    """Recursion over interfaces from the substrate upward."""
    s2 = np.sin(theta) ** 2
    kz = [k * np.sqrt(s2 + 0j)]
    kz += [k * np.sqrt(s2 + susceptibility(q[0], q[1])) for q in layers]
    amp = 0.0
    for j in range(len(layers), 0, -1):
        t, sigma = layers[j - 1][2:]
        face = (kz[j - 1] - kz[j]) / (kz[j - 1] + kz[j])
        face = face * np.exp(-2 * kz[j - 1] * kz[j] * sigma ** 2)
        below = amp * np.exp(2j * kz[j] * t)
        amp = (face + below) / (1 + face * below)
    return np.abs(amp) ** 2


def reflectivity_by_integration(theta, film, substrate):
    """Integrate E'' = -k^2 (n^2 - cos^2 theta) E from substrate to surface."""
    s2 = np.sin(theta) ** 2
    q_film = k ** 2 * (s2 + susceptibility(film[0], film[1]))
    k_sub = k * np.sqrt(s2 + susceptibility(substrate[0], substrate[1]))
    sol = solve_ivp(lambda z, y: np.array([y[1], -q_film * y[0]]),
                    (film[2], 0.0), np.array([1.0 + 0j, 1j * k_sub]),
                    method="DOP853", rtol=1e-11, atol=1e-13)
    e, de = sol.y[:, -1]
    k0 = k * np.sin(theta)
    return abs((1j * k0 * e - de) / (1j * k0 * e + de)) ** 2


def extrema(layers, power=0):
    """Angles of minima and maxima of R theta^power on the grid."""
    f = np.log(reflectivity(grid, layers)) + power * np.log(grid)
    left, mid, right = f[:-2], f[1:-1], f[2:]
    step = grid[1] - grid[0]

    def refine(mask):
        i = np.where(mask)[0]
        bend = left[i] - 2 * mid[i] + right[i]
        return grid[i + 1] + 0.5 * step * (left[i] - right[i]) / bend

    return (refine((mid < left) & (mid < right)),
            refine((mid > left) & (mid > right)))


def line_fit(orders, squares):
    slope, intercept = np.polyfit(orders ** 2, squares, 1)
    rms = np.sqrt(np.mean((squares - intercept - slope * orders ** 2) ** 2))
    return wavelength / (2 * np.sqrt(slope)), intercept, rms


film = (delta_film, 0.0, thickness, 0.0)
sub = (delta_sub, 0.0, 0.0, 0.0)
film_abs = (delta_film, beta_film, thickness, 0.0)
sub_abs = (delta_sub, beta_sub, 0.0, 0.0)
ideal = [film, sub]

# Reflectivity formula against direct integration of the wave equation
worst = 0.0
for a_film, a_sub in ((film, sub), (film_abs, sub_abs)):
    for angle in (5e-3, 9e-3, 20e-3, 45e-3):
        direct = reflectivity_by_integration(angle, a_film, a_sub)
        formula = reflectivity(angle, [a_film, a_sub])
        worst = max(worst, abs(formula / direct - 1))
assert worst < 1e-5

# At integer order the lossless film is invisible
sin2_c = -susceptibility(delta_film, 0.0).real
for m in range(1, 8):
    angle = np.arcsin(np.sqrt(sin2_c + m ** 2 * unit_sq))
    assert abs(reflectivity(angle, ideal) / reflectivity(angle, [sub]) - 1) < 1e-6

# Extrema of the ideal curve, numbered by counting from the critical angle
minima, maxima = extrema(ideal)
maxima = maxima[maxima > minima[0]]
flat_min, flat_max = extrema(ideal, power=4)
flat_max = flat_max[flat_max > flat_min[0]]
assert len(minima) == 7 and len(maxima) >= 7 and len(flat_max) >= 7
m_all = np.arange(1, 8)
m_fit = np.arange(2, 8)
p_fit = m_fit + 0.5
d_min, c_min, rms_min = line_fit(m_fit, minima[1:7] ** 2)
d_max, c_max, _ = line_fit(p_fit, maxima[1:7] ** 2)
d_flat, c_flat, _ = line_fit(p_fit, flat_max[1:7] ** 2)
d_sin, c_sin, _ = line_fit(m_fit, np.sin(minima[1:7]) ** 2)
assert abs(d_min / thickness - 1) < 0.005
assert abs(np.sqrt(c_min) / theta_c - 1) < 0.02
assert abs(d_flat / thickness - 1) < 0.005
assert abs(np.sqrt(c_flat) / theta_c - 1) < 0.05
# Raw maxima: thickness survives, critical angle does not
assert abs(d_max / thickness - 1) < 0.005
assert np.sqrt(c_max) / theta_c < 0.85

# Constant displacement of p^2 caused by the falling envelope; the formula is
# asymptotic, so it is compared at the highest orders
a, b = 2 * delta_film, 2 * (delta_film - delta_sub)
shift_min = (a - b) ** 2 / (np.pi ** 2 * a * b)
shift_max = -(a + b) ** 2 / (np.pi ** 2 * a * b)
seen_min = (np.sin(minima[6]) ** 2 - sin2_c) / unit_sq - 7.0 ** 2
seen_max = (np.sin(maxima[6]) ** 2 - sin2_c) / unit_sq - 7.5 ** 2
assert abs(seen_min / shift_min - 1) < 0.05
assert abs(seen_max / shift_max - 1) < 0.05
c_max_predicted = theta_c ** 2 + shift_max * unit_sq
assert abs(c_max - c_max_predicted) < 5e-6

# Film less dense than substrate: maxima take the integer orders
light = [(delta_sub, 0.0, thickness, 0.0), (delta_film, 0.0, 0.0, 0.0)]
light_max = extrema(light, power=4)[1]
light_orders = np.sqrt((np.sin(light_max) ** 2
                        + susceptibility(delta_sub, 0.0).real) / unit_sq)
for m in range(4, 8):
    assert np.min(np.abs(light_orders - m)) < 0.02

# A wrong order offset bends the plot
offsets = (-1.0, -0.5, 0.0, 0.5, 1.0)
trials = [line_fit(m_fit + s, minima[1:7] ** 2) for s in offsets]
assert int(np.argmin([t[2] for t in trials])) == offsets.index(0.0)

# Spacing formula without refraction, from neighbouring minima
d_low = wavelength / (2 * (minima[1] - minima[0]))
d_high = wavelength / (2 * (minima[6] - minima[5]))
assert d_low > 1.1 * thickness and abs(d_high / thickness - 1) < 0.02

# Neglected effects, each sized by the same fit to raw minima
rough_top, rough_bottom = 0.4, 0.3
oxide_delta, oxide_thickness = 7.0e-6, 1.0
zero_error = 1e-4
oxide = (oxide_delta, 0.0, oxide_thickness, 0.0)
cases = [
    ("absorption", [film_abs, sub_abs], 0.0),
    ("roughness", [film[:3] + (rough_top,), sub[:3] + (rough_bottom,)], 0.0),
    ("oxide interlayer", [film, oxide, sub], 0.0),
    ("angle zero error", ideal, zero_error),
    ("all four together", [film_abs[:3] + (rough_top,),
                           oxide[:3] + (rough_bottom,), sub_abs], zero_error)]
sized = []
for name, stack, offset in cases:
    found = extrema(stack)[0] + offset
    assert len(found) >= 7
    d_case, c_case, _ = line_fit(m_fit, found[1:7] ** 2)
    assert abs(d_case / thickness - 1) < 0.03 and c_case > 0
    sized.append((name, d_case, 1e3 * np.sqrt(c_case)))

print(f"wavelength {wavelength} nm, film thickness {thickness} nm")
print(f"delta film {delta_film:.2e}, delta substrate {delta_sub:.2e}")
print(f"beta film {beta_film:.1e}, beta substrate {beta_sub:.1e}")
print(f"critical angle of film {1e3*theta_c:.3f} mrad"
      f" = {np.degrees(theta_c):.3f} deg")
print(f"critical angle of substrate {1e3*np.sqrt(2*delta_sub):.3f} mrad")
print(f"theta_c^2 {1e6*theta_c**2:.2f} mrad^2")
print(f"(lambda/2d)^2 {1e6*unit_sq:.3f} mrad^2")
print(f"formula vs integrated wave equation, worst rel. diff. {worst:.1e}")
print("ideal curve, raw minima: order, angle mrad, square mrad^2, line mrad^2")
for m, t in zip(m_all, minima):
    print(f"  {m}  {1e3*t:.3f}  {1e6*t*t:.2f}"
          f"  {1e6*(theta_c**2 + m*m*unit_sq):.2f}")
print("ideal curve, maxima: order, raw angle mrad, angle from R theta^4 mrad")
for m, t, u in zip(m_all, maxima, flat_max):
    print(f"  {m+0.5}  {1e3*t:.3f}  {1e3*u:.3f}")
print("fits: thickness nm, slope mrad^2, intercept mrad^2, crit. angle mrad")
for name, d_f, c_f in (("raw minima", d_min, c_min),
                       ("raw minima, sin^2", d_sin, c_sin),
                       ("raw maxima", d_max, c_max),
                       ("maxima of R theta^4", d_flat, c_flat)):
    print(f"  {name}: {d_f:.3f}  {1e6*(wavelength/(2*d_f))**2:.3f}"
          f"  {1e6*c_f:.2f}  {1e3*np.sqrt(c_f):.3f}")
print(f"critical angle from raw minima {np.degrees(np.sqrt(c_min)):.3f} deg")
print(f"shift of p^2 at minima: formula {shift_min:.4f}, order 7 {seen_min:.4f}")
print(f"shift of p^2 at maxima: formula {shift_max:.4f},"
      f" order 7.5 {seen_max:.4f}")
print(f"raw-maxima intercept predicted {1e6*c_max_predicted:.2f} mrad^2")
print("order offset, thickness nm, intercept mrad^2, rms residual mrad^2")
for s, (d_t, c_t, rms_t) in zip(offsets, trials):
    print(f"  {s:+.1f}  {d_t:.3f}  {1e6*c_t:.1f}  {1e6*rms_t:.3f}")
print(f"spacing formula: minima 1,2 {d_low:.2f} nm; minima 6,7 {d_high:.2f} nm")
print(f"roughness top {rough_top} nm, bottom {rough_bottom} nm;"
      f" zero error {1e3*zero_error:.1f} mrad")
print(f"oxide interlayer {oxide_thickness} nm, delta {oxide_delta:.1e}")
print("neglected effects: fitted thickness nm, critical angle mrad")
for name, d_case, t_case in sized:
    print(f"  {name}: {d_case:.3f}  {t_case:.3f}")
print("tests ok")
```

Printed output:

```
wavelength 0.154 nm, film thickness 10.0 nm
delta film 2.50e-05, delta substrate 7.50e-06
beta film 2.0e-06, beta substrate 2.0e-07
critical angle of film 7.071 mrad = 0.405 deg
critical angle of substrate 3.873 mrad
theta_c^2 50.00 mrad^2
(lambda/2d)^2 59.290 mrad^2
formula vs integrated wave equation, worst rel. diff. 2.5e-11
ideal curve, raw minima: order, angle mrad, square mrad^2, line mrad^2
  1  10.467  109.56  109.29
  2  16.963  287.74  287.16
  3  24.174  584.39  583.61
  4  31.618  999.68  998.64
  5  39.163  1533.76  1532.25
  6  46.763  2186.78  2184.44
  7  54.396  2958.88  2955.21
ideal curve, maxima: order, raw angle mrad, angle from R theta^4 mrad
  1.5  12.742  13.416
  2.5  19.934  20.471
  3.5  27.432  27.850
  4.5  35.026  35.364
  5.5  42.663  42.945
  6.5  50.325  50.566
  7.5  58.002  58.213
fits: thickness nm, slope mrad^2, intercept mrad^2, crit. angle mrad
  raw minima: 9.994  59.357  50.10  7.078
  raw minima, sin^2: 10.000  59.294  50.61  7.114
  raw maxima: 9.996  59.341  25.66  5.066
  maxima of R theta^4: 9.992  59.389  47.94  6.924
critical angle from raw minima 0.406 deg
shift of p^2 at minima: formula 0.0130, order 7 0.0127
shift of p^2 at maxima: formula -0.4183, order 7.5 -0.4152
raw-maxima intercept predicted 25.20 mrad^2
order offset, thickness nm, intercept mrad^2, rms residual mrad^2
  -1.0  8.855  278.5  41.224
  -0.5  9.440  166.5  18.019
  +0.0  9.994  50.1  0.204
  +0.5  10.523  -69.6  14.839
  +1.0  11.028  -191.7  26.874
spacing formula: minima 1,2 11.85 nm; minima 6,7 10.09 nm
roughness top 0.4 nm, bottom 0.3 nm; zero error 0.1 mrad
oxide interlayer 1.0 nm, delta 7.0e-06
neglected effects: fitted thickness nm, critical angle mrad
  absorption: 9.991  7.171
  roughness: 9.996  7.068
  oxide interlayer: 10.004  7.228
  angle zero error: 9.981  7.310
  all four together: 9.994  7.655
tests ok
```
